# Two-Terminal and Four-Terminal Resistance of a Perfectly Transmitting Channel: verification in Python

```python
# Result under test, for one spin-degenerate mode with transmission T:
#   two-terminal resistance  = (h/2e^2) / T
#   four-terminal resistance = (h/2e^2) * (1-T) / T
# The second holds for weak probes that sum currents over half a Fermi
# wavelength and couple equally to right and left movers.
# mu_L, mu_R: reservoir electrochemical potentials; mu_A, mu_B: probe readings.
# Numerical potentials are scaled so that mu_L = 1 and mu_R = 0.
# The independent road is a lattice Green function with four real terminals.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

# Rough GaN wire parameters; energies in eV and lengths in nm.
mass = 0.22
line_density = 0.1
subband_spacing = 0.008
bias = 1e-4
temperature = 4.2
strength = 0.05
barrier_width = 5.0
mobility_cm2 = 1e5
rashba = 6e-4
band_gap = 3.4
permittivity = 9.5
wire_length = 200.0

hbar2_over_m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18
k_fermi = np.pi * line_density / 2
half_wave = np.pi / k_fermi
energy = hbar2_over_m * k_fermi**2 / 2
hbar_v = hbar2_over_m * k_fermi
velocity = hbar_v * sc.e * 1e-9 / sc.hbar
R0 = sc.h / (2 * sc.e**2)

# Lattice with an integer number of sites in half a wavelength.
sites_half = 40
spacing = half_wave / sites_half
hop = hbar2_over_m / (2 * spacing**2)
ka = k_fermi * spacing
rate = 2 * hop * np.sin(ka)          # hbar * velocity / spacing
N, center = 201, 100
sites_A = np.arange(center - 80, center - 40)
sites_B = np.arange(center + 41, center + 81)


def green(potential, probe_width=None):
    lattice_energy = 2 * hop * (1 - np.cos(ka))
    H = np.diag(2 * hop + potential).astype(complex)
    H -= hop * (np.eye(N, k=1) + np.eye(N, k=-1))
    H[0, 0] -= hop * np.exp(1j * ka)
    H[-1, -1] -= hop * np.exp(1j * ka)
    if probe_width is not None:
        H -= 0.5j * probe_width
    return np.linalg.inv(lattice_energy * np.eye(N) - H)


def four_terminal(potential, width_A, width_B):
    G = green(potential, width_A + width_B)
    width_L = np.zeros((N, N), complex)
    width_R = np.zeros((N, N), complex)
    width_L[0, 0] = rate
    width_R[-1, -1] = rate
    widths = [width_L, width_R, width_A, width_B]
    trans = np.zeros((4, 4))
    for j in range(4):
        injected = G @ widths[j] @ G.conj().T
        for i in range(4):
            if i != j:
                trans[i, j] = np.sum(widths[i] * injected.T).real
    # Each probe has zero net current.
    matrix = np.array([[trans[2].sum(), -trans[2, 3]],
                       [-trans[3, 2], trans[3].sum()]])
    mu_A, mu_B = np.linalg.solve(matrix, [trans[2, 0], trans[3, 0]])
    current = trans[0, 1] + trans[0, 2]*(1-mu_A) + trans[0, 3]*(1-mu_B)
    return mu_A, mu_B, current


def extended_probe(sites, total_absorption):
    diagonal = np.zeros(N)
    diagonal[sites] = -np.log1p(-total_absorption) * rate / sites_half
    return np.diag(diagonal).astype(complex)


def point_probe(site):
    width = np.zeros((N, N), complex)
    width[site, site] = 1e-6 * rate
    return width


def directional_probe(site, phase):
    vector = np.zeros(N, complex)
    vector[site] = 1
    vector[site + 10] = np.exp(1j * phase)
    return 1e-6 * rate * np.outer(vector, vector.conj())


# Current from an explicit count of plane-wave states, at two densities.
for k_test in (k_fermi, 2 * k_fermi):
    length = 1e8
    level = hbar2_over_m * k_test**2 / 2
    k_low = np.sqrt(2 * (level - bias/2) / hbar2_over_m)
    k_high = np.sqrt(2 * (level + bias/2) / hbar2_over_m)
    integers = np.arange(np.ceil(k_low*length/(2*np.pi)),
                         np.ceil(k_high*length/(2*np.pi)))
    speeds = hbar2_over_m * (2*np.pi*integers/length) * sc.e / sc.hbar
    counted_current = 2 * sc.e * speeds.sum() / length
    # Counting whole states in a finite wire limits the precision.
    assert abs(counted_current * R0 / bias - 1) < 2e-4

clean = np.zeros(N)
partial = clean.copy()
partial[center] = strength / spacing
resonant = clean.copy()
resonant[[center - 15, center + 15]] = rate   # each barrier has T = 1/2


def transmission(potential):
    return rate**2 * abs(green(potential)[-1, 0])**2


T_partial = transmission(partial)
T_delta = 1 / (1 + (strength / hbar_v)**2)
# Lattice velocity differs from continuum velocity at second order in ka.
assert abs(T_partial - T_delta) < 2e-3
single = clean.copy()
single[center] = rate
T_single = transmission(single)
T_resonant = transmission(resonant)
assert abs(T_single - 0.5) < 1e-9
assert abs(T_resonant - 1) < 1e-9


def populations(potential, first_site):
    # Rows: injected from L, R. Columns: right-moving, left-moving.
    G = green(potential)
    basis = np.array([[1, 1], [np.exp(10j*ka), np.exp(-10j*ka)]])
    result = []
    for source in (0, N - 1):
        wave = 1j * rate * G[[first_site, first_site + 10], source]
        result.append(abs(np.linalg.solve(basis, wave))**2)
    return np.array(result)


pop_left = populations(partial, 20)
pop_right = populations(partial, 160)
T_lattice = 1 / (1 + (strength / spacing / rate)**2)
assert np.allclose(pop_left, [[1, 1-T_lattice], [0, T_lattice]], atol=1e-9)
assert np.allclose(pop_right, [[T_lattice, 0], [1-T_lattice, 1]], atol=1e-9)
clean_left, clean_right = populations(clean, 20), populations(clean, 160)
assert np.allclose(clean_left, clean_right, atol=1e-9)

# Four-terminal solutions with very weak, internally averaging probes.
weak_A = extended_probe(sites_A, 1e-5)
weak_B = extended_probe(sites_B, 1e-5)
solutions = {}
for name, potential in (("perfect", clean), ("partial", partial),
                        ("resonant", resonant)):
    T = transmission(potential)
    A, B, current = four_terminal(potential, weak_A, weak_B)
    solutions[name] = (A, B, current)
    # Finite absorption of the probes limits agreement.
    assert abs(1/current - 1/T) < 1e-4
    assert abs((A-B)/current - (1-T)/T) < 1e-4
    assert abs((1-A)/current - 0.5) < 1e-4
    assert abs(B/current - 0.5) < 1e-4

# Point readings show interference and are averaged after normalization.
G_partial = green(partial)
from_L = abs(G_partial[:, 0])**2
from_R = abs(G_partial[:, -1])**2
reading = from_L / (from_L + from_R)
average_reading = reading[sites_A].mean() - reading[sites_B].mean()
assert abs(average_reading - (1 - np.sqrt(T_partial))) < 1e-8
low_A = sites_A[np.argmin(reading[sites_A])]
high_B = sites_B[np.argmax(reading[sites_B])]
point_A, point_B, point_current = four_terminal(
    partial, point_probe(low_A), point_probe(high_B))
point_R4 = (point_A - point_B) / point_current
assert point_R4 < 0
assert abs((point_A-point_B) + np.sqrt(1-T_partial)) < 5e-3
G_clean = green(clean)
clean_reading = abs(G_clean[:, 0])**2 / (
    abs(G_clean[:, 0])**2 + abs(G_clean[:, -1])**2)
assert np.ptp(clean_reading) < 1e-9

# Real coupling has no direction preference; a magnetic phase can create one.
A, B, current = four_terminal(clean, directional_probe(30, 0),
                              directional_probe(150, 0))
assert abs((A-B)/current) < 1e-4
A, B, current = four_terminal(clean, directional_probe(30, np.pi/2),
                              directional_probe(150, -np.pi/2))
directional_R4 = (A-B) / current
assert abs(directional_R4 - np.sin(10*ka)) < 1e-4

# Invasive probes re-emit carriers and create resistance in a perfect wire.
invasive = {}
for absorbed in (0.01, 0.30):
    A, B, current = four_terminal(clean, extended_probe(sites_A, absorbed),
                                  extended_probe(sites_B, absorbed))
    invasive[absorbed] = (A-B) / current
    # The absorption per lattice site is finite.
    assert abs(invasive[absorbed]/(absorbed/(2-absorbed)) - 1) < 5e-3

# Sizes of effects omitted from the ideal example.
kT = sc.k * temperature / sc.e
mode_offsets = subband_spacing * np.arange(300)


def open_mode_sum(temp):
    return expit((energy-mode_offsets) / (sc.k*temp/sc.e)).sum()


def delta_transmission(E):
    return 1 / (1 + strength**2 / (2*hbar2_over_m*E))


def thermal_integrand(E):
    return delta_transmission(E) / (4*kT*np.cosh((E-energy)/(2*kT))**2)


T_thermal = quad(thermal_integrand, 0, energy+40*kT, points=[energy])[0]
second_occupation = expit((energy-subband_spacing)/kT)
decay = np.sqrt(2*(subband_spacing-energy)/hbar2_over_m)
tunnelling = np.exp(-2*decay*wire_length)
probe_distance = (sites_B.mean()-sites_A.mean()) * spacing
disorder_R = probe_distance*1e-9 / (
    line_density*1e9*sc.e*mobility_cm2*1e-4)
wide = clean.copy()
width_sites = round(barrier_width/spacing)
start = center - width_sites//2
wide[start:start+width_sites] = strength/barrier_width
T_wide = transmission(wide)
bias_change = (delta_transmission(energy+bias/2)
               - delta_transmission(energy-bias/2))
bohr_nm = sc.physical_constants["Bohr radius"][0]*1e9*permittivity/mass
interaction_rs = 1/(2*line_density*bohr_nm)
assert abs(open_mode_sum(temperature)-1) < 1e-3
assert abs(open_mode_sum(300)-1) > 0.1


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


show("GaN effective mass (rough input)", mass, "m_e")
show("Line density (input)", line_density*1e7, "cm^-1")
show("Subband spacing (input)", subband_spacing*1e3, "meV")
show("Temperature (input, thermal estimates only)", temperature, "K")
show("Bias (input)", bias*1e3, "mV")
show("Scatterer strength (input)", strength, "eV nm")
show("Fermi wave number", k_fermi, "nm^-1")
show("Half Fermi wavelength = probe length", half_wave, "nm")
show("Fermi energy above first subband", energy*1e3, "meV")
show("Fermi velocity", velocity, "m/s")
show("Right movers in bias window", bias/(np.pi*hbar_v)*1e7, "cm^-1")
show("h/(2e^2)", R0, "ohm", 8)
show("h/(4e^2), each junction", R0/2, "ohm", 8)
show("Perfect wire current", bias/R0*1e9, "nA")
for name in ("perfect", "partial"):
    A, B, current = solutions[name]
    show(f"{name}: probe A above mu_R", A*bias*1e3, "meV")
    show(f"{name}: probe B above mu_R", B*bias*1e3, "meV")
    show(f"{name}: two-terminal resistance", R0/current, "ohm", 6)
    show(f"{name}: four-terminal resistance", R0*(A-B)/current, "ohm")
show("Partial transmission, continuum formula", T_delta, "(no unit)")
show("Partial transmission, lattice", T_partial, "(no unit)")
show("Partial current, lattice", solutions["partial"][2]*bias/R0*1e9, "nA")
show("Left-moving population from L, left side", pop_left[0, 1], "(no unit)")
show("Right-moving population from L, right side", pop_right[0, 0], "(no unit)")
show("Single resonance barrier transmission", T_single, "(no unit)")
show("Resonant pair transmission", T_resonant, "(no unit)")
A, B, current = solutions["resonant"]
show("Resonant pair four-terminal resistance, only at E_F", R0*(A-B)/current, "ohm")
show("Mean point-reading difference / bias, only at E_F", average_reading, "(no unit)")
show("Most negative point-probe resistance, only at E_F", R0*point_R4, "ohm")
show("Opposed directional probes, perfect wire", R0*directional_R4, "ohm")
show("1% absorbing probes, perfect wire", R0*invasive[0.01], "ohm")
show("30% absorbing probes, perfect wire", R0*invasive[0.30], "ohm")
show("Thermal energy at 4.2 K", kT*1e3, "meV")
show("Thermally averaged partial transmission", T_thermal, "(no unit)")
show("Second-subband edge occupation, 4.2 K", second_occupation, "(no unit)")
show("Perfect two-terminal value, 4.2 K", R0/open_mode_sum(4.2), "ohm", 8)
show("Same at 300 K, fixed mu (density rises), no phonons", R0/open_mode_sum(300), "ohm")
show("Wire length for tunnelling (input)", wire_length, "nm")
show("Second-mode tunnelling factor", tunnelling, "(no unit)")
show("Mobility (rough input)", mobility_cm2, "cm2/Vs")
show("Probe centre separation", probe_distance, "nm")
show("Average disorder resistance between probe centres", disorder_R, "ohm")
show("Finite barrier width (input)", barrier_width, "nm")
show("Finite-width barrier transmission", T_wide, "(no unit)")
show("Transmission change across bias window", bias_change, "(no unit)")
show("Rashba coefficient (rough input)", rashba, "eV nm")
show("Rashba splitting", 2*rashba*k_fermi*1e3, "meV")
show("Fermi energy / rough 3.4 eV gap", energy/band_gap, "(no unit)")
show("Relative permittivity (rough input)", permittivity, "(no unit)")
show("Interaction parameter r_s", interaction_rs, "(no unit)")
print("every check passed")
```

Output:

```
GaN effective mass (rough input): 0.22 m_e
Line density (input): 1e+06 cm^-1
Subband spacing (input): 8 meV
Temperature (input, thermal estimates only): 4.2 K
Bias (input): 0.1 mV
Scatterer strength (input): 0.05 eV nm
Fermi wave number: 0.15708 nm^-1
Half Fermi wavelength = probe length: 20 nm
Fermi energy above first subband: 4.2731 meV
Fermi velocity: 82658 m/s
Right movers in bias window: 5850.6 cm^-1
h/(2e^2): 12906.404 ohm
h/(4e^2), each junction: 6453.2019 ohm
Perfect wire current: 7.7481 nA
perfect: probe A above mu_R: 0.05 meV
perfect: probe B above mu_R: 0.05 meV
perfect: two-terminal resistance: 12906.5 ohm
perfect: four-terminal resistance: 0.064532 ohm
partial: probe A above mu_R: 0.072919 meV
partial: probe B above mu_R: 0.027081 meV
partial: two-terminal resistance: 23829.4 ohm
partial: four-terminal resistance: 10923 ohm
Partial transmission, continuum formula: 0.54213 (no unit)
Partial transmission, lattice: 0.54162 (no unit)
Partial current, lattice: 4.1965 nA
Left-moving population from L, left side: 0.45838 (no unit)
Right-moving population from L, right side: 0.54162 (no unit)
Single resonance barrier transmission: 0.5 (no unit)
Resonant pair transmission: 1 (no unit)
Resonant pair four-terminal resistance, only at E_F: 0.064532 ohm
Mean point-reading difference / bias, only at E_F: 0.26405 (no unit)
Most negative point-probe resistance, only at E_F: -16061 ohm
Opposed directional probes, perfect wire: 9126.2 ohm
1% absorbing probes, perfect wire: 64.856 ohm
30% absorbing probes, perfect wire: 2273 ohm
Thermal energy at 4.2 K: 0.36193 meV
Thermally averaged partial transmission: 0.53885 (no unit)
Second-subband edge occupation, 4.2 K: 3.3718e-05 (no unit)
Perfect two-terminal value, 4.2 K: 12906.065 ohm
Same at 300 K, fixed mu (density rises), no phonons: 4617.6 ohm
Wire length for tunnelling (input): 200 nm
Second-mode tunnelling factor: 3.28e-26 (no unit)
Mobility (rough input): 1e+05 cm2/Vs
Probe centre separation: 60.5 nm
Average disorder resistance between probe centres: 377.61 ohm
Finite barrier width (input): 5 nm
Finite-width barrier transmission: 0.47535 (no unit)
Transmission change across bias window: 0.0058093 (no unit)
Rashba coefficient (rough input): 0.0006 eV nm
Rashba splitting: 0.1885 meV
Fermi energy / rough 3.4 eV gap: 0.0012568 (no unit)
Relative permittivity (rough input): 9.5 (no unit)
Interaction parameter r_s: 2.1881 (no unit)
every check passed
```
